**Current-sheet inductance of a square spiral**

A planar square spiral with many turns can be replaced by four flat sheets of current, one per side. The inductance then depends on the number of turns, the mean side length and one shape parameter, the fill ratio. The derivation below obtains all the coefficients by integration and applies the result to a nearly filled spiral.

**1. Premises and conventions**

The winding lies in a plane between an outer square of side d_out and an inner square of side d_in, with the same centre and parallel sides. It has n turns in series, each carrying the terminal current I. Define

d_avg = (d_out + d_in)/2,
ρ = (d_out − d_in)/(d_out + d_in), with 0 < ρ < 1.

The width of the winding on one side is w = (d_out − d_in)/2 = ρ d_avg.

The model rests on four premises.

(a) Each turn is treated as closed and square. The small inward step of the spiral, the leads and the underpass are left out.

(b) The total current nI crossing one side is spread uniformly over the width w. The sheet current density is K = nI/w, parallel to the side, and the sheet has zero thickness. This is the current distribution of n touching strips, each of width w/n and each carrying I uniformly.

(c) The permeability is μ₀ everywhere, including the silicon. The high resistivity of the substrate is idealised as zero conductivity, so no current is induced in it.

(d) The fields are magnetostatic. The permittivity of the substrate therefore does not enter.

The four sheets are trapezoids that meet along the diagonals of the square. At a diagonal the current turns through a right angle. The component of K normal to the diagonal is K/√2 on both sides, so the current is continuous and no charge collects there.

The inductance L is defined by the magnetic energy E = LI²/2.

**2. From sheets to square filaments**

Divide the winding into thin closed square filaments. Label a filament by its side length a and write

a = d_avg(1 + ρu), −1 ≤ u ≤ 1.

The value u = −1 gives d_in and u = 1 gives d_out. When a grows by da, the filament moves outward by da/2 on each side. The strip between a and a + da thus has width da/2 and carries the current

dI = K da/2 = (nI/w)(ρ d_avg du/2) = nI du/2,

because w = ρ d_avg. Integration over u from −1 to 1 gives nI, as it must.

Let M(a,b) be the mutual inductance of two such square filaments with sides a and b, where b = d_avg(1 + ρv). The energy of the whole distribution is

E = (1/2) ∬ M(a,b) dI dI′ = (1/2)(nI)² · (1/4) ∫∫ M(a,b) du dv,

with both u and v running from −1 to 1. Comparison with E = LI²/2 gives

L = n² ⟨M(a,b)⟩. (1)

The angle brackets denote the average over u and v, taken as independent and uniform on [−1, 1]. M grows logarithmically as b approaches a, and a logarithm is integrable, so the average is finite.

**3. Mutual inductance of two concentric squares**

The Neumann formula for closed filaments is

M = (μ₀/4π) ∮∮ dl·dl′/R.

Perpendicular sides have dl·dl′ = 0 and contribute nothing. Each side of the first square therefore couples to two sides of the second:

- the neighbouring parallel side, at distance |a − b|/2, with current in the same direction;
- the opposite parallel side, at distance (a + b)/2, with current in the reverse direction.

Introduce the two lengths

p = (a + b)/2, q = |a − b|/2.

Both couplings need the double integral for parallel segments of lengths a and b, centred on a common normal and separated by s:

J(s) = ∫∫ dx dx′ / √((x − x′)² + s²),

with x from −a/2 to a/2 and x′ from −b/2 to b/2. The function

G(z) = z asinh(z/s) − √(z² + s²)

has G′(z) = asinh(z/s) and G″(z) = 1/√(z² + s²). Integration over x′ gives G′(x + b/2) − G′(x − b/2). Integration over x then gives G at the four end points. Since G is even,

J(s) = 2[G(p) − G(q)]. (2)

For the neighbouring side s = q, and (2) becomes

J(q) = 2[p asinh(p/q) − √(p² + q²) − q asinh 1 + √2 q].

For the opposite side s = p, and

J(p) = 2[p asinh 1 − √2 p − q asinh(q/p) + √(p² + q²)].

There are four equivalent sides, so M = 4(μ₀/4π)[J(q) − J(p)]. Collecting terms,

M = (2μ₀/π)[p asinh(p/q) + q asinh(q/p) − 2√(p² + q²) + κ(p + q)], (3)

κ = √2 − asinh 1 = √2 − ln(1 + √2) = 0.5328.

**Check against the Biot–Savart law.** Let the inner square shrink, b → 0, while a stays fixed. Call the bracket in (3) Φ(p,q). It vanishes at p = q, since 2p asinh 1 − 2√2 p + 2κp = 0. Its second derivatives are

Φ_pp = √(p² + q²)/p², Φ_qq = √(p² + q²)/q², Φ_pq = −√(p² + q²)/(pq).

Put p = a/2 + b/2 and q = a/2 − b/2. Since Φ is symmetric in p and q, the term linear in b cancels. The quadratic term is

(1/2)(b/2)²(Φ_pp + Φ_qq − 2Φ_pq) = (b²/8)(8√2/a) = √2 b²/a.

Hence M → 2√2 μ₀b²/(πa). The Biot–Savart field at the centre of a square loop of side a is 2√2 μ₀I/(πa). Multiplied by the small area b² and divided by I, it gives the same mutual inductance. This confirms both the prefactor and the sign of the opposite-side term.

**4. Expansion for neighbouring filaments**

Let x = q/p = |a − b|/(a + b). The largest value of x within the winding occurs for the outermost and innermost filaments and equals ρ. Thus x ≤ ρ < 1, and power series in x that converge for x < 1 may be used.

First,

asinh(1/x) = ln[(1 + √(1 + x²))/x] = ln(2/x) + x²/4 − 3x⁴/32 + …

The other two functions in (3) give

x asinh x = x² − x⁴/6 + …
−2√(1 + x²) = −2 − x² + x⁴/4 + …

Adding these and restoring the factor p,

M = (2μ₀/π)[p ln(2p/q) − (2 − κ)p + κq + q²/(4p) − q⁴/(96p³) + …]. (4)

The terms x² and −x² have cancelled, leaving 1/4. The fourth-order coefficient is −3/32 − 1/6 + 1/4 = −1/96.

**5. The averages needed**

Set s = (u + v)/2 and t = |u − v|/2; from here on, s denotes this variable. Then

p = d_avg(1 + ρs), q = d_avg ρt.

In the square of side 2 covered by u and v, the region where |u − v|/2 exceeds t consists of two right triangles with legs 2(1 − t). Their total area is 4(1 − t)², out of 4. The probability is (1 − t)², so t has the density 2(1 − t) on [0, 1]. Therefore

⟨t⟩ = 2(1/2 − 1/3) = 1/3,
⟨t²⟩ = 2(1/3 − 1/4) = 1/6,
⟨t⁴⟩ = 2(1/5 − 1/6) = 1/15,
⟨ln t⟩ = 2(−1 + 1/4) = −3/2.

Changing v to −v turns |s| into t without changing the distribution. The even moments of s are therefore those of t: ⟨s²⟩ = 1/6 and ⟨s⁴⟩ = 1/15. Changing the signs of u and v together reverses s and leaves t unchanged. Every average of an odd power of s times a function of t is thus zero.

One mixed moment is needed. Since s²t² = (u² − v²)²/16, with ⟨u⁴⟩ = 1/5 and ⟨u²⟩ = 1/3,

⟨s²t²⟩ = (2/5 − 2/9)/16 = 1/90.

**6. Averaging term by term**

Write L = (2μ₀n²d_avg/π) B(ρ), where B is the average of the bracket in (4) divided by d_avg.

*Logarithmic term.* Here

p ln(2p/q)/d_avg = (1 + ρs)[ln(2/ρ) + ln(1 + ρs) − ln t].

The first and last parts average to ln(2/ρ) + 3/2, because ⟨s⟩ = 0 and ⟨s ln t⟩ = 0. For the middle part use

(1 + y) ln(1 + y) = y + y²/2 − y³/6 + y⁴/12 − …, y = ρs.

Its average is ρ²⟨s²⟩/2 + ρ⁴⟨s⁴⟩/12 + … = ρ²/12 + ρ⁴/180 + …

*Term proportional to p.* Since ⟨1 + ρs⟩ = 1, the contribution is −2 + κ.

*Term proportional to q.* The contribution is κρ⟨t⟩ = κρ/3.

*Term q²/(4p).* Expanding 1/(1 + ρs) gives

(ρ²/4)[⟨t²⟩ + ρ²⟨s²t²⟩ + …] = ρ²/24 + ρ⁴/360 + …

*Term −q⁴/(96p³).* To lowest order this is −ρ⁴⟨t⁴⟩/96 = −ρ⁴/(15·96).

The constants combine to 3/2 − 2 + κ = κ − 1/2. The quadratic terms combine to 1/12 + 1/24 = 1/8. The quartic terms combine to 1/180 + 1/360 − 1/(15·96) = 11/(15·96). Hence

B(ρ) = ln(2/ρ) + κ − 1/2 + κρ/3 + ρ²/8 + 11ρ⁴/(15·96) + … (5)

There is no cubic term, because the term proportional to q is the source of the linear term alone and all the other contributions are even in ρ apart from the logarithm.

**7. Result**

The constant κ − 1/2 can be absorbed into the logarithm through c = 2 exp(κ − 1/2). Retaining terms up to ρ²,

L = (2μ₀n²d_avg/π)[ln(c/ρ) + (κ/3)ρ + ρ²/8]. (6)

With the coefficients evaluated,

**L = (2μ₀n²d_avg/π)[ln(2.07/ρ) + 0.178 ρ + 0.125 ρ²].**

The premises are those of section 1: closed square turns, uniform sheet current, zero metal thickness, permeability μ₀ and no induced substrate current. The truncation after ρ² is a separate step, and its effect on a nearly filled winding can be calculated from (1) and (3).

**8. Illustration: a nearly filled 10 nH spiral**

Consider a model spiral on the idealised high-resistivity silicon substrate of premise (c). The required inductance is 10 nH, the number of turns is n = 8 and the fill ratio is ρ = 0.9. The dimensions are to be found.

The three terms in the bracket of (6) are:

- logarithmic term: 0.8313
- linear term: 0.1599
- quadratic term: 0.1013

Their sum is B = 1.092. The linear and quadratic terms supply 23.9 % of it. Solving (6) for the mean side,

d_avg = πL/(2μ₀n²B) = 179 µm.

The definitions of d_avg and ρ then give

d_out = d_avg(1 + ρ) = 340 µm,
d_in = d_avg(1 − ρ) = 17.9 µm,
w = ρ d_avg = 161 µm.

The width available per turn is w/n = 20.1 µm. The winding region covers 99.7 % of the outer square, which is the sense in which the spiral is nearly filled.

To find the effect of the truncation, average the closed form (3) numerically over u and v at the same ρ, without any expansion. This gives B = 1.099. For the dimensions just found, the four current sheets then have the inductance

L = 10.06 nH.

The truncated formula is lower than this value by 0.57 %. The design therefore meets its 10 nH target within the current-sheet model to that accuracy, even though ρ is close to 1.